# GaAs electron density at which plasmon and optical phonon energies match: test program

```python
"""Density at which a screened plasmon matches a longitudinal optical phonon.

Result under test (Hartree atomic units):
    n = eps_inf * m * w**2 / (4 pi)
n: electron density, m: band mass, w: phonon energy,
eps_inf: dielectric constant of the bound electrons,
eps_s: static dielectric constant, which includes the ions.
Also tested: the two coupled plasmon-phonon modes at that density.
The GaAs parameters are rough two-figure inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi
hartree_J = sc.physical_constants["Hartree energy"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
meV = 1e-3 * sc.e / hartree_J           # one meV in hartree
per_cm3 = (100 * bohr_m) ** 3           # one cm^-3 in bohr^-3

mass, eps_inf, eps_s = 0.067, 11.0, 13.0
phonon_meV = 36.0
w_L = phonon_meV * meV


def matching_density(energy, eps):
    return eps * mass * energy**2 / (4 * pi)


n = matching_density(w_L, eps_inf)

# SI evaluation checks the unit conversions.
n_SI = (sc.epsilon_0 * eps_inf * mass * sc.m_e
        * (phonon_meV * 1e-3 * sc.e / sc.hbar) ** 2 / sc.e**2)
assert abs(n_SI * 1e-6 / (n / per_cm3) - 1) < 1e-7

# Coulomb field of a wide uniformly charged disk, unit charge density,
# at unit height; the radius 1e4 leaves an edge error of 1e-4.
sheet_field = quad(lambda u: 2 * pi * np.exp(2 * u)
                   / (1 + np.exp(2 * u)) ** 1.5,
                   np.log(1e-6), np.log(1e4), limit=200)[0]
assert abs(sheet_field / (2 * pi) - 1) < 2e-4

# Quantum dielectric function: sum over occupied states, done in planes
# of fixed momentum component kz along the wave vector q.
k_F = (3 * pi**2 * n) ** (1 / 3)
E_F = k_F**2 / (2 * mass)
nodes, weights = np.polynomial.legendre.leggauss(400)


def plasmon_energy(q, kz, plane_occupation, dk):
    delta = (kz * q + q**2 / 2) / mass

    def dielectric(w):
        terms = plane_occupation * 2 * delta / (w**2 - delta**2)
        response = 2 / (2 * pi) ** 3 * np.sum(dk * terms)
        return eps_inf - 4 * pi / q**2 * response

    return brentq(dielectric, 0.5 * w_L, 2 * w_L, xtol=1e-15)


kz_cold, dk_cold = k_F * nodes, k_F * weights
area_cold = pi * (k_F**2 - kz_cold**2)
w_cold = plasmon_energy(1e-3 * k_F, kz_cold, area_cold, dk_cold)
assert abs(w_cold / w_L - 1) < 1e-5     # remaining shift is of order q^2

kT = sc.k * 300 / hartree_J
kz_hot, dk_hot = 6 * k_F * nodes, 6 * k_F * weights


def area_hot(mu):
    return 2 * pi * mass * kT * np.logaddexp(
        0, (mu - kz_hot**2 / (2 * mass)) / kT)


def density_error(mu):
    return 2 / (2 * pi) ** 3 * np.sum(dk_hot * area_hot(mu)) / n - 1


mu_hot = brentq(density_error, -10 * kT, 2 * E_F, xtol=1e-15)
w_hot = plasmon_energy(1e-3 * k_F, kz_hot, area_hot(mu_hot), dk_hot)
assert abs(w_hot / w_L - 1) < 2e-5

# Leading dispersion; next order in q^2 is about one per cent here.
q_test = 0.1 * k_F
w_q = plasmon_energy(q_test, kz_cold, area_cold, dk_cold)
predicted_shift = 0.6 * (k_F / mass * q_test) ** 2
assert abs((w_q**2 - w_L**2) / predicted_shift - 1) < 0.02

# Equations of motion of lattice coordinate u and electron shift x.
w_T = w_L * np.sqrt(eps_inf / eps_s)
g = np.sqrt((eps_s - eps_inf) * w_T**2 / (4 * pi))


def coupled_modes(density):
    c = 4 * pi / eps_inf
    matrix = np.array([[w_T**2 + c * g**2, -c * g * density],
                       [-c * g / mass, c * density / mass]])
    values, vectors = np.linalg.eig(matrix)
    order = np.argsort(values)
    return np.sqrt(values[order]), vectors[:, order]


bare_lattice, _ = coupled_modes(0.0)
assert abs(bare_lattice[1] / w_L - 1) < 1e-10

modes, vectors = coupled_modes(n)
root = np.sqrt(1 - eps_inf / eps_s)
formula = w_L * np.sqrt(np.array([1 - root, 1 + root]))
assert np.allclose(modes, formula, rtol=1e-8, atol=0)
lattice_part = vectors[0] ** 2
electron_part = n * mass * vectors[1] ** 2
share = electron_part / (lattice_part + electron_part)
assert np.allclose(share, 0.5, atol=1e-6)

# General quartic, away from the matching density.
for factor in (0.3, 2.5):
    wp2 = 4 * pi * factor * n / (eps_inf * mass)
    quartic = np.roots([1, -(w_L**2 + wp2) / w_L**2,
                        wp2 * w_T**2 / w_L**4])
    expected = w_L * np.sqrt(np.sort(quartic))
    assert np.allclose(coupled_modes(factor * n)[0], expected,
                       rtol=1e-8, atol=0)

# Which screening applies at low and at high density.
n_low, n_high = 1e-4 * n, 1e4 * n
low = coupled_modes(n_low)[0][0]
high = coupled_modes(n_high)[0][1]
assert abs(low / np.sqrt(4 * pi * n_low / (eps_s * mass)) - 1) < 1e-3
assert abs(high / np.sqrt(4 * pi * n_high / (eps_inf * mass)) - 1) < 1e-3

w_at_7e17 = np.sqrt(4 * pi * 7e17 * per_cm3 / (eps_inf * mass))
print(f"band mass (input): {mass:.3f} electron masses")
print(f"eps_inf (input): {eps_inf:.0f}, dimensionless")
print(f"eps_s (input): {eps_s:.0f}, dimensionless")
print(f"phonon energy (input): {phonon_meV:.1f} meV")
print(f"phonon energy: {w_L:.5e} hartree")
print(f"phonon energy squared: {w_L**2:.5e} hartree^2")
print(f"eps_inf times mass: {eps_inf * mass:.3f} electron masses")
print(f"matching density: {n:.4e} bohr^-3")
print(f"one bohr^-3: {1 / per_cm3:.5e} cm^-3")
print(f"matching density: {n / per_cm3:.3e} cm^-3")
print(f"plasmon energy at 7e17 cm^-3: {w_at_7e17 / meV:.2f} meV")
for energy in (35.5, 36.5):
    value = matching_density(energy * meV, eps_inf) / per_cm3
    print(f"density for a {energy:.1f} meV phonon: {value:.3e} cm^-3")
for label, eps in (("no screening", 1.0), ("static screening", eps_s)):
    value = matching_density(w_L, eps) / per_cm3
    print(f"density with {label}: {value:.3e} cm^-3")
print(f"transverse phonon energy: {w_T / meV:.2f} meV")
print(f"sqrt(1 - eps_inf/eps_s): {root:.4f}, dimensionless")
print(f"lower coupled mode: {modes[0] / meV:.2f} meV")
print(f"upper coupled mode: {modes[1] / meV:.2f} meV")
print(f"electron share of kinetic energy, lower: {share[0]:.3f}")
print(f"electron share of kinetic energy, upper: {share[1]:.3f}")
print(f"Fermi energy at zero temperature: {E_F / meV:.1f} meV")
print(f"uncoupled plasmon at q = 0.1 kF: {w_q / meV:.2f} meV")
print(f"uncoupled plasmon, q = 0.001 kF, 0 K: {w_cold / meV:.3f} meV")
print(f"uncoupled plasmon, q = 0.001 kF, 300 K: {w_hot / meV:.3f} meV")
print("checks complete")
```

It prints:

```
band mass (input): 0.067 electron masses
eps_inf (input): 11, dimensionless
eps_s (input): 13, dimensionless
phonon energy (input): 36.0 meV
phonon energy: 1.32298e-03 hartree
phonon energy squared: 1.75026e-06 hartree^2
eps_inf times mass: 0.737 electron masses
matching density: 1.0265e-07 bohr^-3
one bohr^-3: 6.74833e+24 cm^-3
matching density: 6.927e+17 cm^-3
plasmon energy at 7e17 cm^-3: 36.19 meV
density for a 35.5 meV phonon: 6.736e+17 cm^-3
density for a 36.5 meV phonon: 7.121e+17 cm^-3
density with no screening: 6.297e+16 cm^-3
density with static screening: 8.187e+17 cm^-3
transverse phonon energy: 33.12 meV
sqrt(1 - eps_inf/eps_s): 0.3922, dimensionless
lower coupled mode: 28.07 meV
upper coupled mode: 42.48 meV
electron share of kinetic energy, lower: 0.500
electron share of kinetic energy, upper: 0.500
Fermi energy at zero temperature: 42.6 meV
uncoupled plasmon at q = 0.1 kF: 36.61 meV
uncoupled plasmon, q = 0.001 kF, 0 K: 36.000 meV
uncoupled plasmon, q = 0.001 kF, 300 K: 36.000 meV
checks complete
```
